# Binomial Distribution of Dopant Neighbours around a Silicon Vacancy: a numerical check

```python
"""
Result under test: the number n of dopants on the four sites around a silicon
vacancy is binomial, P_n = C(4,n) p^n (1-p)^(4-n), with p = z/(1+z) and
z = x/(1-x) exp(E_b/kT).
x   : fraction of distant lattice sites that hold a dopant (free dopants)
E_b : energy released when a distant dopant moves beside the vacancy
kT  : thermal energy; all energies in eV
The chemical potential mu is measured from the energy of an isolated dopant.
"""
import itertools
import math
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln, expit

K_EV = constants.k / constants.e
COUNT = np.array([math.comb(4, n) for n in range(5)], dtype=float)


def site_odds(x, binding, kT):
    return x / (1 - x) * math.exp(binding / kT)


def binomial_law(x, binding, kT):
    z = site_odds(x, binding, kT)
    p = z / (1 + z)
    return np.array([math.comb(4, n) * p**n * (1 - p)**(4 - n)
                     for n in range(5)])


def microstate_sum(bindings, pair_energy, mu, kT):
    """Explicit sum over 16 occupancies; positive pair energy repels."""
    weights = np.zeros(5)
    for occupied in itertools.product((0, 1), repeat=4):
        n = sum(occupied)
        pairs = sum(occupied[i] * occupied[j]
                    for i in range(4) for j in range(i))
        energy = -np.dot(occupied, bindings) + pair_energy * pairs
        weights[n] += math.exp((n * mu - energy) / kT)
    total = weights.sum()
    return weights / total, total


def finite_reservoir(atoms, dopants, binding, kT):
    """Fixed-number weights relative to the same crystal with no vacancy."""
    return np.array([
        math.comb(4, n) * (math.perm(dopants, n)
                           * math.perm(atoms - dopants, 4 - n)
                           / math.perm(atoms, 4)) * math.exp(n * binding / kT)
        for n in range(5)])


def moments(prob):
    n = np.arange(5)
    mean = float(np.dot(n, prob))
    return mean, float(np.dot((n - mean)**2, prob))


# Model inputs: rough regime of arsenic-doped silicon in a hot anneal.
temperature = 1320.0
binding = 1.0
free_density = 1.0e19
kT = K_EV * temperature
lattice = constants.physical_constants["lattice parameter of silicon"][0] * 1e10
site_density = 8 / (lattice * 1e-8)**3
x = free_density / site_density
mu = kT * math.log(x / (1 - x))
z = site_odds(x, binding, kT)
p = z / (1 + z)
law = binomial_law(x, binding, kT)

# Geometry of the diamond lattice around one site.
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
points = np.array([b + np.array(s) for b in basis
                   for s in itertools.product((-1, 0, 1), repeat=3)]) * lattice
radii = np.linalg.norm(points, axis=1)
bond = radii[radii > 1e-8].min()
neighbours = points[np.abs(radii - bond) < 1e-6]
pair_lengths = np.array([np.linalg.norm(a - b) for a, b in
                         itertools.combinations(neighbours, 2)])
assert len(neighbours) == 4
assert np.isclose(bond, math.sqrt(3) * lattice / 4)
assert np.allclose(pair_lengths, lattice / math.sqrt(2))

# Enumerate every arrangement in a small closed crystal.
small_atoms, small_dopants, small_binding = 12, 5, 1.7 * kT
direct = np.zeros(5)
for chosen in itertools.combinations(range(small_atoms), small_dopants):
    n = sum(site < 4 for site in chosen)
    direct[n] += math.exp(n * small_binding / kT)
direct /= math.comb(small_atoms, small_dopants)
assert np.allclose(direct, finite_reservoir(
    small_atoms, small_dopants, small_binding, kT), rtol=1e-12)

# A growing closed reservoir must approach the binomial law as 1/size.
reservoir_errors = []
for dopants in (100, 1000, 10000):
    weights = finite_reservoir(round(dopants / x), dopants, binding, kT)
    reservoir_errors.append(np.max(np.abs(weights / weights.sum() - law)))
assert reservoir_errors[-1] < 1e-3
assert 9 < reservoir_errors[1] / reservoir_errors[2] < 11
enhancement = (1 - x + x * math.exp(binding / kT))**4
assert abs(weights.sum() / enhancement - 1) < 2e-3  # finite-size error

# Explicit occupancy sum, moments from its derivatives, and quadrature.
explicit, partition = microstate_sum([binding] * 4, 0, mu, kT)
assert np.allclose(explicit, law, rtol=1e-11)
assert np.isclose(partition, (1 + z)**4, rtol=1e-11)
step = 1e-3
log_z = [math.log(microstate_sum([binding] * 4, 0, mu + s * step * kT, kT)[1])
         for s in (-1, 0, 1)]
mean_fd = (log_z[2] - log_z[0]) / (2 * step)
variance_fd = (log_z[2] - 2 * log_z[1] + log_z[0]) / step**2
assert abs(mean_fd - 4 * p) < 1e-5
assert abs(variance_fd - 4 * p * (1 - p)) < 1e-5
area = quad(lambda u: moments(microstate_sum(
    [binding] * 4, 0, mu + u * kT, kT)[0])[0], -40, 0, epsabs=1e-10)[0]
grand_potential = -4 * kT * math.log(1 + z)
assert abs(-kT * area - grand_potential) < 1e-8


def half_error(temp):
    heat = K_EV * temp
    prob, _ = microstate_sum([binding] * 4, 0,
                             heat * math.log(x / (1 - x)), heat)
    return moments(prob)[0] - 2


half_temperature = brentq(half_error, 700, 2500)
assert np.isclose(half_temperature,
                  binding / (K_EV * math.log((1 - x) / x)), rtol=1e-9)

# Two departures from the assumptions.
pair_size = 0.1
repelled, _ = microstate_sum([binding] * 4, pair_size, mu, kT)
attracted, _ = microstate_sum([binding] * 4, -pair_size, mu, kT)
assert np.allclose(np.diff(np.log(repelled / COUNT), 2), -pair_size / kT)
unequal_bindings = binding + np.array([-0.15, -0.05, 0.05, 0.15])
unequal, _ = microstate_sum(unequal_bindings, 0, mu, kT)
site_odds_list = np.array([site_odds(x, e, kT) for e in unequal_bindings])
site_p = site_odds_list / (1 + site_odds_list)
mean_p = site_p.mean()
unequal_variance = 4 * mean_p * (1 - mean_p) - np.sum((site_p - mean_p)**2)
assert np.isclose(moments(unequal)[1], unequal_variance, rtol=1e-10)
coulomb = (constants.e / (4 * math.pi * constants.epsilon_0 * 11.7
                          * pair_lengths[0] * 1e-10))
coulomb_law, _ = microstate_sum([binding] * 4, coulomb, mu, kT)

# Depletion: conserve total dopants with an imposed vacancy density.
excess_vacancies = 1.0e18


def conservation(free):
    odds = site_odds(free / site_density, binding, kT)
    return free + 4 * excess_vacancies * odds / (1 + odds) - free_density


depleted_free = brentq(conservation, 1e10, free_density)
depleted_odds = site_odds(depleted_free / site_density, binding, kT)
depleted_p = depleted_odds / (1 + depleted_odds)
vacancies = 200
box_dopants = round(vacancies * free_density / excess_vacancies)
box_sites = round(vacancies * site_density / excess_vacancies)
bound = np.arange(4 * vacancies + 1)
log_weight = (bound * binding / kT
              - gammaln(bound + 1) - gammaln(4 * vacancies - bound + 1)
              - gammaln(box_dopants - bound + 1)
              - gammaln(box_sites - box_dopants + bound + 1))
box_weight = np.exp(log_weight - log_weight.max())
box_p = np.dot(bound, box_weight) / box_weight.sum() / (4 * vacancies)
assert abs(box_p - depleted_p) < 2e-3  # finite number of vacancies
formation = 3.6
equilibrium_vacancies = site_density * math.exp(-formation / kT) * enhancement
equilibrium_bound = 4 * p * equilibrium_vacancies / free_density

# Electron reservoir, with rough intrinsic density and density-of-states mass.
intrinsic_density = 1.0e19
dos_mass = 1.1
fermi_reduced = math.asinh(free_density / (2 * intrinsic_density))
neutral_root = brentq(lambda u: intrinsic_density * (math.exp(u) - math.exp(-u))
                      - free_density, 0, 5)
assert np.isclose(fermi_reduced, neutral_root)
fermi_shift = kT * fermi_reduced
fermi_law = binomial_law(x, binding + fermi_shift, kT)
electrons = intrinsic_density * math.exp(fermi_reduced)
band_density = 2 * (2 * math.pi * dos_mass * constants.m_e * constants.k
                    * temperature / constants.h**2)**1.5 * 1e-6
filling = electrons / band_density


def fermi_filling(eta):
    # Substituting energy/kT = s^2 removes the square-root endpoint.
    return 4 / math.sqrt(math.pi) * quad(
        lambda s: s**2 * expit(eta - s**2), 0, 9)[0]


eta = brentq(lambda value: fermi_filling(value) - filling, -15, 5)
degeneracy_shift = kT * (eta - math.log(filling))

dilute_z = x * math.exp(binding / kT)
dilute_p = dilute_z / (1 + dilute_z)
assert abs(dilute_p - p) < x

print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Rough binding energy input: {binding:.2f} eV")
print(f"Free dopant density: {free_density:.2e} cm^-3")
print(f"Silicon lattice parameter: {lattice:.4f} angstrom")
print(f"Silicon site density: {site_density:.4e} cm^-3")
print(f"Vacancy-neighbour distance: {bond:.4f} angstrom")
print(f"Neighbour-neighbour distance: {pair_lengths[0]:.4f} angstrom")
print(f"Free dopant site fraction x: {x:.5e} (no unit)")
print(f"Boltzmann factor exp(E_b/kT): {math.exp(binding/kT):.2f} (no unit)")
print(f"Site odds z: {z:.5f}; occupation p: {p:.5f} (no unit)")
print(f"Partition function Z: {partition:.4f} (no unit)")
for n, value in enumerate(law):
    print(f"P_{n}: {value:.5f} (no unit)")
print(f"Mean n: {4*p:.4f}; variance: {4*p*(1-p):.4f} (no unit)")
print(f"Grand potential: {grand_potential:.5f} eV")
print(f"Half-filling temperature: {half_temperature:.1f} K")
print(f"Vacancy enhancement factor: {enhancement:.3f} (no unit)")
for dopants, error in zip((100, 1000, 10000), reservoir_errors):
    print(f"Reservoir {dopants} dopants, max P error: {error:.2e}")
for density in (1e18, 1e19, 1e20):
    values = binomial_law(density / site_density, binding, kT)
    print(f"At {density:.0e} cm^-3: mean n {moments(values)[0]:.4f}, "
          f"P_4 {values[4]:.5f}")
for temp in (1100, 1200, 1400):
    values = binomial_law(x, binding, K_EV * temp)
    print(f"At {temp} K: mean n {moments(values)[0]:.4f}, P_4 {values[4]:.5f}")
print(f"Dilute approximation, shift of p: {dilute_p-p:.2e} (no unit)")
for change in (-0.1, 0.1):
    values = binomial_law(x, binding + change, kT)
    print(f"Binding change {change:+.1f} eV: mean n {moments(values)[0]:.4f}, "
          f"P_4 {values[4]:.5f}")
for label, values in ((pair_size, repelled), (-pair_size, attracted),
                      (coulomb, coulomb_law)):
    print(f"Pair energy {label:+.3f} eV: mean n {moments(values)[0]:.4f}, "
          f"P_4 {values[4]:.5f}")
print("Unequal bindings (eV): " + ", ".join(f"{e:.2f}" for e in unequal_bindings))
print(f"Unequal sites: mean {moments(unequal)[0]:.4f}, "
      f"variance {unequal_variance:.4f}")
print(f"Same-mean binomial variance: {4*mean_p*(1-mean_p):.4f}")
print(f"Rough intrinsic density input: {intrinsic_density:.1e} cm^-3")
print(f"Fermi shift from intrinsic: {fermi_shift:.4f} eV")
print(f"With that binding shift: mean n {moments(fermi_law)[0]:.4f}")
print(f"Rough density-of-states mass: {dos_mass:.1f} electron masses")
print(f"Degeneracy shift at fixed electron density: {degeneracy_shift:.5f} eV")
print(f"Rough vacancy formation energy: {formation:.1f} eV")
print(f"Equilibrium vacancies: {equilibrium_vacancies:.2e} cm^-3")
print(f"Their bound/free dopant ratio: {equilibrium_bound:.2e} (no unit)")
print(f"Imposed excess vacancies: {excess_vacancies:.1e} cm^-3")
print(f"Depleted free dopants: {depleted_free:.3e} cm^-3")
print(f"Depleted p: {depleted_p:.5f}; finite-box p: {box_p:.5f}")
print("checks complete")
```

Running it gives:

```
Temperature: 1320 K; kT: 0.11375 eV
Rough binding energy input: 1.00 eV
Free dopant density: 1.00e+19 cm^-3
Silicon lattice parameter: 5.4310 angstrom
Silicon site density: 4.9940e+22 cm^-3
Vacancy-neighbour distance: 2.3517 angstrom
Neighbour-neighbour distance: 3.8403 angstrom
Free dopant site fraction x: 2.00242e-04 (no unit)
Boltzmann factor exp(E_b/kT): 6576.79 (no unit)
Site odds z: 1.31721; occupation p: 0.56845 (no unit)
Partition function Z: 28.8311 (no unit)
P_0: 0.03468 (no unit)
P_1: 0.18275 (no unit)
P_2: 0.36108 (no unit)
P_3: 0.31708 (no unit)
P_4: 0.10441 (no unit)
Mean n: 2.2738; variance: 0.9813 (no unit)
Grand potential: -0.38236 eV
Half-filling temperature: 1362.7 K
Vacancy enhancement factor: 28.808 (no unit)
Reservoir 100 dopants, max P error: 4.23e-03
Reservoir 1000 dopants, max P error: 4.24e-04
Reservoir 10000 dopants, max P error: 4.24e-05
At 1e+18 cm^-3: mean n 0.4655, P_4 0.00018
At 1e+19 cm^-3: mean n 2.2738, P_4 0.10441
At 1e+20 cm^-3: mean n 3.7182, P_4 0.74663
At 1100 K: mean n 3.5372, P_4 0.61150
At 1200 K: mean n 3.0414, P_4 0.33425
At 1400 K: mean n 1.7741, P_4 0.03870
Dilute approximation, shift of p: -4.91e-05 (no unit)
Binding change -0.1 eV: mean n 1.4141, P_4 0.01562
Binding change +0.1 eV: mean n 3.0414, P_4 0.33425
Pair energy +0.100 eV: mean n 1.4153, P_4 0.00137
Pair energy -0.100 eV: mean n 3.7354, P_4 0.78705
Pair energy +0.320 eV: mean n 0.9457, P_4 0.00000
Unequal bindings (eV): 0.85, 0.95, 1.05, 1.15
Unequal sites: mean 2.2223, variance 0.8019
Same-mean binomial variance: 0.9876
Rough intrinsic density input: 1.0e+19 cm^-3
Fermi shift from intrinsic: 0.0547 eV
With that binding shift: mean n 2.7226
Rough density-of-states mass: 1.1 electron masses
Degeneracy shift at fixed electron density: 0.00243 eV
Rough vacancy formation energy: 3.6 eV
Equilibrium vacancies: 2.59e+10 cm^-3
Their bound/free dopant ratio: 5.89e-09 (no unit)
Imposed excess vacancies: 1.0e+18 cm^-3
Depleted free dopants: 7.954e+18 cm^-3
Depleted p: 0.51162; finite-box p: 0.51169
checks complete
```
